# Carrier Temperatures from a Synthetic Germanium M Edge After Optical Pumping: test program

```python
"""Pumped core-level edge of a semiconductor and recovery of carrier temperatures.

Result under test: the absorption from flat core levels j (weights w_j) is
  A(w) = sum_j w_j { int g_c (1-f_e) L(w-w_cj-e) de + int g_v f_h L(w-w_vj+e) de },
with g_c, g_v densities of states, f_e, f_h Fermi functions of electrons and holes,
L a Lorentzian of half width G, and onsets w_cj, w_vj moved by pumping.
An empty square-root band gives Re sqrt(x + iG), x = distance above its onset.
State vector: ln(density), ln(T_e), ln(T_h), conduction-onset shift,
valence-onset shift, added half width. Energies eV, lengths angstrom, T in K.
Band parameters are rough germanium-like values; the data are synthetic.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, least_squares
from scipy.special import expit

KB = sc.k / sc.e
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10
HB2M = HARTREE * BOHR**2                      # hbar^2/m_e in eV A^2
C_DOS = (2 / HB2M)**1.5 / (2 * np.pi**2)      # g = C_DOS m^1.5 sqrt(e)

# rough band parameters
GAP, VAL_ONSET, SPLIT, WIDTH = 0.66, 29.5, 0.58, 0.05
L_LONG, L_TRANS, D_LONG, D_TRANS, D_OFFSET = 1.6, 0.08, 1.35, 0.29, 0.18
M_HEAVY, M_LIGHT = 0.33, 0.04
EPS_STATIC = 16.0


def valley_mass(count, m_long, m_trans):
    return count**(2 / 3) * (m_long * m_trans**2)**(1 / 3)


M_L = valley_mass(4, L_LONG, L_TRANS)
M_D = valley_mass(6, D_LONG, D_TRANS)
M_H = (M_HEAVY**1.5 + M_LIGHT**1.5)**(2 / 3)
COND = [(M_L, 0.0), (M_D, D_OFFSET)]          # (density-of-states mass, offset)
VAL = [(M_H, 0.0)]
CORE = [(0.6, 0.0), (0.4, SPLIT)]             # (weight, extra photon energy)
PHOTON = np.linspace(29.0, 31.0, 101)
REF = np.array([31.0])                       # normalization photon energy
NOISE = 2e-4

# quadrature in u = sqrt(e): midpoint rule for an even, smooth integrand
STEP = 0.0125
U = (np.arange(240) + 0.5) * STEP
EPS = U**2
ROOT_WEIGHT = 2 * U**2 * STEP


def dos_factor(alpha):
    return np.sqrt(1 + alpha * EPS) * (1 + 2 * alpha * EPS)


def density(mu, temp, bands, alpha=0.0):
    w = ROOT_WEIGHT * dos_factor(alpha)
    return sum(C_DOS * m**1.5 * np.dot(w, expit((mu - off - EPS) / (KB * temp)))
               for m, off in bands)


def chemical_potential(n, temp, bands, alpha=0.0):
    return brentq(lambda mu: np.log(density(mu, temp, bands, alpha) / n),
                  -6, 4, xtol=1e-13)


def occupied_signal(x, mu, temp, bands, width, alpha=0.0):
    """Lorentzian-broadened density of occupied carrier states at distance x."""
    total = np.zeros(len(x))
    w = ROOT_WEIGHT * dos_factor(alpha)
    for m, off in bands:
        occ = w * expit((mu - off - EPS) / (KB * temp))
        lor = 1 / ((x[:, None] - off - EPS)**2 + width**2)
        total += C_DOS * m**1.5 * width / np.pi * (lor @ occ)
    return total


def empty_edge(photon, shift, width, bands):
    return sum(w * C_DOS * m**1.5 * np.sqrt(
        photon - VAL_ONSET - GAP - so - shift - off + 1j * width).real
        for w, so in CORE for m, off in bands)


def parts(state, photon=PHOTON, cond=COND, val=VAL, alpha=0.0, strength=1.0):
    """Hole opening, electron blocking, shift, broadening; unit: static at REF."""
    n, te, th = np.exp(state[:3])
    s_c, s_v, gamma = state[3:]
    width = WIDTH + gamma
    mu_e = chemical_potential(n, te, cond, alpha)
    mu_h = chemical_potential(n, th, val)
    holes, block = np.zeros(len(photon)), np.zeros(len(photon))
    for w, so in CORE:
        x_h = VAL_ONSET + so + s_v - photon
        x_e = photon - VAL_ONSET - GAP - so - s_c
        holes += strength * w * occupied_signal(x_h, mu_h, th, val, width)
        block -= w * occupied_signal(x_e, mu_e, te, cond, width, alpha)
    e0 = empty_edge(photon, 0.0, WIDTH, cond)
    e1 = empty_edge(photon, s_c, WIDTH, cond)
    e2 = empty_edge(photon, s_c, width, cond)
    return np.array([holes, block, e1 - e0, e2 - e1]) / empty_edge(REF, 0.0, WIDTH, cond)


def change(state, **options):
    return parts(state, **options).sum(axis=0)


LOW = np.array([np.log(1e-5), np.log(150), np.log(150), -0.2, -0.2, -0.03])
HIGH = np.array([np.log(1e-3), np.log(5000), np.log(5000), 0.2, 0.2, 0.15])
SCALE = np.array([0.3, 0.3, 0.3, 0.02, 0.02, 0.01])


def retrieve(data, start, free=(0, 1, 2, 3, 4, 5), tol=1e-10, calls=60):
    free = list(free)

    def misfit(x):
        trial = np.array(start, float)
        trial[free] = x
        return (change(trial) - data) / NOISE
    fit = least_squares(misfit, np.array(start)[free], bounds=(LOW[free], HIGH[free]),
                        x_scale=SCALE[free], ftol=tol, xtol=tol, gtol=tol, max_nfev=calls)
    full = np.array(start, float)
    full[free] = fit.x
    return full, fit


def blind(data):
    starts = [np.array([np.log(3e-5), np.log(600), np.log(600), 0, 0, 0.0]),
              np.array([np.log(2e-4), np.log(2500), np.log(2000), 0, 0, 0.0])]
    return min((retrieve(data, s) for s in starts), key=lambda r: r[1].cost)


N0, TE, TH, SC, SV, GAM = 1e-4, 1500.0, 900.0, -0.04, 0.03, 0.01
TRUE = np.array([np.log(N0), np.log(TE), np.log(TH), SC, SV, GAM])
MU_E = chemical_potential(N0, TE, COND)
MU_H = chemical_potential(N0, TH, VAL)
NORM = empty_edge(REF, 0.0, WIDTH, COND)[0]

# Test: state blocking from a thermal trace in Fock space (core + two band levels)
low, sign, one = np.array([[0, 1.], [0, 0]]), np.diag([1., -1.]), np.eye(2)
c_core = np.kron(low, np.kron(one, one))
c_a = np.kron(sign, np.kron(low, one))
c_b = np.kron(sign, np.kron(sign, low))
levels, amps = (0.05, 0.2), (0.7, 1.1)
boltz = [np.diag([1, np.exp(-(e - MU_E) / (KB * TE))]) for e in levels]
rho = np.kron(np.diag([0., 1.]), np.kron(boltz[0], boltz[1]))
rho /= np.trace(rho)
dipole = amps[0] * c_a.T @ c_core + amps[1] * c_b.T @ c_core
trace = np.trace(rho @ dipole.T @ dipole)
rule = sum(a**2 * (1 - expit((MU_E - e) / (KB * TE))) for a, e in zip(amps, levels))
assert abs(trace - rule) < 1e-12

# Test: density-of-states mass by counting k points in one anisotropic valley
e_top = 0.3
k_t, k_l = np.sqrt(2 * L_TRANS * e_top / HB2M), np.sqrt(2 * L_LONG * e_top / HB2M)
dk = k_t / 25.3
kt = (np.arange(-27, 27) + 0.5) * dk
nl = int(k_l / dk) + 2
kl = (np.arange(-nl, nl) + 0.5) * dk
energy = HB2M / 2 * ((kt[:, None, None]**2 + kt[None, :, None]**2) / L_TRANS
                     + kl[None, None, :]**2 / L_LONG)
counted = 2 * 4 * np.count_nonzero(energy < e_top) * (dk / (2 * np.pi))**3
formula = C_DOS * M_L**1.5 * 2 / 3 * e_top**1.5
assert abs(counted / formula - 1) < 0.01      # lattice-point counting noise

# Test: carrier densities against polylogarithms
for mu, temp, bands in ((MU_E, TE, COND), (MU_H, TH, VAL)):
    kt_ = KB * temp
    poly = sum(-C_DOS * m**1.5 * float(mp.gamma(1.5)) * kt_**1.5 *
               float(mp.re(mp.polylog(1.5, -mp.exp((mu - off) / kt_))))
               for m, off in bands)
    assert abs(poly / N0 - 1) < 1e-6


# Test: whole pumped spectrum by adaptive quadrature of its definition
def defined_absorption(w_ph):
    total, g = 0.0, WIDTH + GAM
    for w, so in CORE:
        for bands, mu, temp, x, electrons in (
                (COND, MU_E, TE, w_ph - VAL_ONSET - GAP - so - SC, True),
                (VAL, MU_H, TH, VAL_ONSET + so + SV - w_ph, False)):
            for m, off in bands:
                def integrand(e):
                    f = 1 / (np.exp(min((e + off - mu) / (KB * temp), 600)) + 1)
                    return (C_DOS * m**1.5 * np.sqrt(e) * (1 - f if electrons else f)
                            * g / np.pi / ((x - off - e)**2 + g**2))
                peak = max(x - off, 0.02)
                val = quad(integrand, 0, 3, points=[peak], limit=300, epsabs=1e-13)[0]
                val += quad(integrand, 3, np.inf, limit=300, epsabs=1e-13)[0]
                total += w * val
    return total


spots = np.array([29.3, 29.9, 30.3, 30.8])
quick = empty_edge(spots, 0.0, WIDTH, COND) + NORM * change(TRUE, photon=spots)
slow = np.array([defined_absorption(p) for p in spots])
quad_error = np.max(np.abs(quick - slow)) / NORM
assert quad_error < 1e-6


# Test: first-order law leaves a second-order remainder
def remainder(scale):
    st = TRUE.copy()
    st[0] += np.log(scale)
    st[3:] *= scale
    bare = st.copy()
    bare[3:] = 0
    linear = change(bare)
    for w, so in CORE:
        for m, off in COND:
            z = PHOTON - VAL_ONSET - GAP - so - off + 1j * WIDTH
            slope = 1 / (2 * np.sqrt(z))
            linear = linear + w * C_DOS * m**1.5 / NORM * (
                -st[3] * slope.real + st[5] * (1j * slope).real)
    return np.max(np.abs(change(st) - linear))


order_ratio = remainder(0.04) / remainder(0.02)
assert 3.5 < order_ratio < 4.5

# Test: far blocking tail measures position, not temperature
mean_energy = sum(C_DOS * m**1.5 * np.dot(ROOT_WEIGHT * (EPS + off), expit(
    (MU_E - off - EPS) / (KB * TE))) for m, off in COND) / N0


def apparent_kt(x, broadened):
    d = 1e-3
    pts = np.array([x - d, x + d])
    if broadened:
        b = occupied_signal(pts, MU_E, TE, COND, WIDTH + GAM)
    else:
        b = sum(m**1.5 * np.sqrt(pts - off) for m, off in COND) * expit(
            (MU_E - pts) / (KB * TE))
    return -2 * d / np.log(b[1] / b[0])


assert abs(apparent_kt(5.0, True) / ((5.0 - mean_energy) / 2) - 1) < 0.02
assert apparent_kt(1.6, True) > 1.5 * apparent_kt(1.6, False)

# Test: blind recovery without noise, then with noise
clean = change(TRUE)
found_clean, _ = blind(clean)
assert np.max(np.abs(found_clean - TRUE)) < 1e-3
rng = np.random.default_rng(7)
noisy = clean + NOISE * rng.standard_normal(len(PHOTON))
found, fit = blind(noisy)
cov = np.linalg.inv(fit.jac.T @ fit.jac)
sig = np.sqrt(np.diag(cov))
corr = cov / np.outer(sig, sig)
chi2 = 2 * fit.cost / (len(PHOTON) - 6)
assert np.all(np.abs(found - TRUE) < 4 * sig)

# Test: predicted uncertainty against the scatter of repeated data sets
trials = np.array([retrieve(clean + NOISE * rng.standard_normal(len(PHOTON)), TRUE,
                            tol=1e-7, calls=25)[0] for _ in range(40)])
scatter = trials.std(axis=0, ddof=1)
assert np.all((scatter[1:3] / sig[1:3] > 0.6) & (scatter[1:3] / sig[1:3] < 1.5))

# Test: leaving out shift and broadening spoils fit and temperatures
bare_start = TRUE.copy()
bare_start[3:] = 0
only_block, fit_block = retrieve(noisy, bare_start, free=(0, 1, 2))
chi2_block = 2 * fit_block.cost / (len(PHOTON) - 3)
assert chi2_block > 2 * chi2
assert np.max(np.abs(only_block - TRUE)[1:3] / sig[1:3]) > 3

# Neglected effects: altered noise-free data, unaltered fit
nodes, gauss = np.polynomial.hermite.hermgauss(9)
SIG_INST = 0.03
blurred = sum(g * change(TRUE, photon=PHOTON + np.sqrt(2) * SIG_INST * t)
              for t, g in zip(nodes, gauss)) / np.sqrt(np.pi)

# continuum Coulomb enhancement of the unpumped edge (hydrogenic core exciton)
theta = (np.arange(4000) + 0.5) / 4000 * np.pi - np.pi / 2
extra = np.zeros(len(PHOTON))
opt_mass = [3 / (1 / a + 2 / b) for a, b in ((L_LONG, L_TRANS), (D_LONG, D_TRANS))]
rydbergs = [HARTREE / 2 * m / EPS_STATIC**2 for m in opt_mass]
for w, so in CORE:
    for (m, off), ry in zip(COND, rydbergs):
        x = PHOTON - VAL_ONSET - GAP - so - off
        e = x[:, None] + WIDTH * np.tan(theta)
        safe = np.where(e > 1e-9, e, 1.0)
        gain = 2 * np.pi * np.sqrt(ry) / (-np.expm1(-2 * np.pi * np.sqrt(ry / safe)))
        extra += w * C_DOS * m**1.5 / NORM * np.where(
            e > 1e-9, gain - np.sqrt(safe), 0).mean(axis=1)
exciton_ratio = np.max(np.abs(extra)) / np.max(np.abs(clean))
bohr_exciton = BOHR * EPS_STATIC / opt_mass[0]
dmu = 1e-4
compress = sum((density(mu + dmu, t, b) - density(mu - dmu, t, b)) / (2 * dmu)
               for mu, t, b in ((MU_E, TE, COND), (MU_H, TH, VAL)))
screening = np.sqrt(EPS_STATIC / (4 * np.pi * HARTREE * BOHR * compress))

altered = {
    "nonparabolic blocking term, parabolic empty edge, 0.3 /eV": change(TRUE, alpha=0.3),
    "split-off band (mass 0.095, 0.29 eV)": change(TRUE, val=VAL + [(0.095, 0.29)]),
    "Gamma valley (mass 0.04, 0.14 eV)": change(TRUE, cond=COND + [(0.04, 0.14)]),
    "hole transitions 1.2 times stronger": change(TRUE, strength=1.2),
    "Gaussian resolution, sigma 0.03 eV": blurred,
    "5 percent of exciton enhancement lost": clean - 0.05 * extra,
}

print(f"gap {GAP} eV; 3d5/2 to valence top {VAL_ONSET} eV; 3d splitting {SPLIT} eV")
print(f"core half width {WIDTH} eV; weights {CORE[0][0]}, {CORE[1][0]}")
print(f"L valley masses {L_LONG}, {L_TRANS}; Delta {D_LONG}, {D_TRANS} at {D_OFFSET} eV")
print(f"hole masses {M_HEAVY}, {M_LIGHT}; static dielectric constant {EPS_STATIC}")
print(f"density-of-states masses: L {M_L:.3f}, Delta {M_D:.3f}, holes {M_H:.3f} m_e")
print(f"true density {N0:.1e} A^-3 = {N0*1e24:.1e} cm^-3")
print(f"true T_e {TE:.0f} K = {KB*TE:.4f} eV; T_h {TH:.0f} K = {KB*TH:.4f} eV")
print(f"true shifts: conduction {SC} eV, valence {SV} eV; added half width {GAM} eV")
print(f"chemical potentials into band: electrons {MU_E:.4f}, holes {MU_H:.4f} eV")
share = density(MU_E, TE, [COND[1]]) / N0
print(f"share of electrons in Delta valleys {share:.3f}; mean energy {mean_energy:.4f} eV")
print(f"k-point count / density-of-states formula {counted/formula:.4f}")
print(f"largest quadrature difference {quad_error:.1e} of static absorption at 31 eV")
print("change in units of 1e-3 of the static absorption at 31 eV:")
print("photon eV | holes | blocking | shift | broadening | total")
show = np.array([29.3, 29.5, 29.9, 30.1, 30.3, 30.5, 30.8])
table = 1e3 * parts(TRUE, photon=show)
for i, p in enumerate(show):
    print(f"{p:.1f} | " + " | ".join(f"{v:.2f}" for v in table[:, i])
          + f" | {table[:, i].sum():.2f}")
print(f"remainder ratio on halving the perturbation {order_ratio:.2f}")
print(f"first-order error at full strength {remainder(1.0)/np.max(np.abs(clean)):.3f} of peak")
for x in (0.8, 1.6):
    print(f"slope temperature at {x} eV: unbroadened {apparent_kt(x, False)/KB:.0f} K, "
          f"broadened {apparent_kt(x, True)/KB:.0f} K")
print(f"noise {NOISE:.0e}, points {len(PHOTON)}, reduced chi-square {chi2:.2f}")
print(f"recovered density {np.exp(found[0]):.3e} +- {np.exp(found[0])*sig[0]:.1e} A^-3")
for i, name in ((1, "T_e"), (2, "T_h")):
    t = np.exp(found[i])
    print(f"recovered {name} {t:.0f} +- {t*sig[i]:.0f} K = {KB*t:.4f} eV")
for i, name in ((3, "conduction shift"), (4, "valence shift"), (5, "added half width")):
    print(f"recovered {name} {found[i]:.5f} +- {sig[i]:.5f} eV")
gap_sig = np.sqrt(cov[3, 3] + cov[4, 4] - 2 * cov[3, 4])
print(f"gap reduction: true {SV-SC:.3f}, found {found[4]-found[3]:.5f} +- {gap_sig:.5f} eV")
print(f"correlation of ln T_e with ln n {corr[0,1]:.2f}, shift {corr[1,3]:.2f}, "
      f"width {corr[1,5]:.2f}")
print(f"scatter/predicted, 40 data sets: T_e {scatter[1]/sig[1]:.2f}, "
      f"T_h {scatter[2]/sig[2]:.2f}")
print(f"blocking-only fit: T_e {np.exp(only_block[1]):.0f} K, T_h "
      f"{np.exp(only_block[2]):.0f} K, reduced chi-square {chi2_block:.0f}")
print(f"fit limits on temperature {np.exp(LOW[1]):.0f} to {np.exp(HIGH[1]):.0f} K")
print("neglected effects: error of T_e, error of T_h, reduced misfit")
for name, data in altered.items():
    q, r = retrieve(data, TRUE, tol=1e-8, calls=40)
    print(f"{name}: {np.exp(q[1])-TE:+.0f} K, {np.exp(q[2])-TH:+.0f} K, "
          f"{2*r.cost/(len(PHOTON)-6):.2f}")
print(f"L-valley core exciton: binding {rydbergs[0]:.4f} eV, radius {bohr_exciton:.0f} A")
print(f"linear screening length of the carriers {screening:.1f} A")
print(f"full loss of continuum enhancement / peak signal {exciton_ratio:.1f}")
print("finished without a failed check")
```

Printed output:

```
gap 0.66 eV; 3d5/2 to valence top 29.5 eV; 3d splitting 0.58 eV
core half width 0.05 eV; weights 0.6, 0.4
L valley masses 1.6, 0.08; Delta 1.35, 0.29 at 0.18 eV
hole masses 0.33, 0.04; static dielectric constant 16.0
density-of-states masses: L 0.547, Delta 1.599, holes 0.339 m_e
true density 1.0e-04 A^-3 = 1.0e+20 cm^-3
true T_e 1500 K = 0.1293 eV; T_h 900 K = 0.0776 eV
true shifts: conduction -0.04 eV, valence 0.03 eV; added half width 0.01 eV
chemical potentials into band: electrons -0.1108, holes 0.2064 eV
share of electrons in Delta valleys 0.577; mean energy 0.3051 eV
k-point count / density-of-states formula 0.9998
largest quadrature difference 5.5e-12 of static absorption at 31 eV
change in units of 1e-3 of the static absorption at 31 eV:
photon eV | holes | blocking | shift | broadening | total
29.3 | 12.35 | -0.12 | 0.65 | 7.38 | 20.26
29.5 | 9.41 | -0.18 | 0.89 | 8.16 | 18.28
29.9 | 8.97 | -0.61 | 2.44 | 11.13 | 21.93
30.1 | 4.88 | -2.90 | 9.76 | 14.98 | 26.73
30.3 | 0.75 | -9.48 | 46.87 | 16.52 | 54.66
30.5 | 0.32 | -9.04 | 43.17 | 6.66 | 41.10
30.8 | 0.15 | -6.69 | 40.70 | 8.83 | 42.99
remainder ratio on halving the perturbation 4.00
first-order error at full strength 0.119 of peak
slope temperature at 0.8 eV: unbroadened 1668 K, broadened 2301 K
slope temperature at 1.6 eV: unbroadened 1570 K, broadened 6258 K
noise 2e-04, points 101, reduced chi-square 0.77
recovered density 9.856e-05 +- 6.5e-07 A^-3
recovered T_e 1491 +- 15 K = 0.1285 eV
recovered T_h 896 +- 12 K = 0.0772 eV
recovered conduction shift -0.03984 +- 0.00008 eV
recovered valence shift 0.02855 +- 0.00106 eV
recovered added half width 0.01007 +- 0.00005 eV
gap reduction: true 0.070, found 0.06838 +- 0.00110 eV
correlation of ln T_e with ln n 0.49, shift -0.44, width -0.62
scatter/predicted, 40 data sets: T_e 1.01, T_h 1.06
blocking-only fit: T_e 5000 K, T_h 251 K, reduced chi-square 29291
fit limits on temperature 150 to 5000 K
neglected effects: error of T_e, error of T_h, reduced misfit
nonparabolic blocking term, parabolic empty edge, 0.3 /eV: +107 K, +3 K, 0.07
split-off band (mass 0.095, 0.29 eV): -1 K, +24 K, 0.00
Gamma valley (mass 0.04, 0.14 eV): +4 K, +1 K, 0.00
hole transitions 1.2 times stronger: -15 K, -115 K, 0.98
Gaussian resolution, sigma 0.03 eV: -185 K, -20 K, 15.03
5 percent of exciton enhancement lost: +2639 K, -191 K, 215.04
L-valley core exciton: binding 0.0062 eV, radius 72 A
linear screening length of the carriers 8.3 A
full loss of continuum enhancement / peak signal 12.0
finished without a failed check
```
